\section*{How oscillations reduce a Green–Kubo contribution to thermal conductivity}

\section*{Problem}

Let $J(t)$ be one Cartesian component of the heat-flux density in a sample of volume $V$ at temperature $T$, in equilibrium. Its correlation function is $C(t)=\langle J(t)J(0)\rangle$. The Green--Kubo formula, taken here as the starting point, gives the conductivity
\begin{equation}
\kappa=\frac{V}{k_BT^2}\int_0^\infty C(t)\,dt .
\label{gk}
\end{equation}
Suppose that one part of the correlation has the form
\begin{equation}
C(t)=C_0\,e^{-t/\tau}\cos(Wt),\qquad \tau>0,\quad W\ge 0 .
\label{model}
\end{equation}

\begin{enumerate}
\item[(a)] Integrate (\ref{model}) and show that, at fixed $C_0$ and $\tau$, the oscillation reduces the contribution to $\kappa$ by the factor $1/(1+W^2\tau^2)$.
\item[(b)] In practice the integral stops at a finite time $t$. How far can it overshoot, and what time is long enough for an accuracy of 1 percent?
\item[(c)] At fixed $C_0$ and $W$, which $\tau$ gives the largest contribution?
\item[(d)] What changes if the correlation also contains a term in $\sin(Wt)$? Apply the answer to the velocity of a bound, damped oscillator.
\item[(e)] Two phonon branches at the same wavevector have frequencies $w_1<w_2$ and energy decay rates $G_1,G_2$. Show that their joint heat flux can produce (\ref{model}). Evaluate the contribution for one pair of branches in CeO$_2$ at 300 K, with these rough values: branch energies 0.030 and 0.040 eV, full linewidths (the values of $G_1$ and $G_2$ in energy units) 0.0010 and 0.0016 eV, cubic lattice constant 5.4 angstrom, inter-branch velocity $u=10$ angstrom/ps, one pair per primitive cell, and a box of 1000 primitive cells.
\end{enumerate}

The algebra uses $\hbar=1$, so that frequencies and energies are the same quantity; $k_B$ is kept.

\section*{Solution}

\subsection*{(a) The area under the correlation}

Write $x=W\tau$ and $\cos(Wt)=\mathrm{Re}\,e^{iWt}$. The integrand becomes the real part of $e^{-zt}$, with
\begin{equation}
z=\frac1\tau-iW=\frac{1-ix}{\tau},\qquad
\frac1z=\frac{\tau}{1-ix}\,\frac{1+ix}{1+ix}=\frac{\tau(1+ix)}{1+x^2}.
\label{z}
\end{equation}
Since $|e^{-zt}|=e^{-t/\tau}$ vanishes at large $t$, the upper limit gives nothing, and
\begin{equation}
\int_0^\infty e^{-t/\tau}\cos(Wt)\,dt=\mathrm{Re}\,\frac1z=\frac{\tau}{1+x^2}.
\label{area}
\end{equation}
Inserting this in (\ref{gk}) gives
\begin{equation}
\kappa=\frac{\kappa_0}{1+W^2\tau^2},\qquad \kappa_0=\frac{VC_0\tau}{k_BT^2}.
\label{result}
\end{equation}
Here $\kappa_0$ is the value at $W=0$ with the same $C_0$ and $\tau$, which proves the claim.

The reduction comes from cancellation: the flux keeps its variance $C_0$, but positive and negative lobes of $C(t)$ offset each other. For $x\ll1$ the signal decays before the cosine changes appreciably, and $\kappa\simeq\kappa_0(1-x^2)$. For $x\gg1$ many lobes cancel, and $\kappa\simeq\kappa_0/x^2$.

\subsection*{(b) Stopping at a finite time}

With a finite upper limit, $\int_0^t e^{-zs}ds=(1-e^{-zt})/z$. Using (\ref{z}), the real part requires
\begin{equation*}
\mathrm{Re}\left[(1+ix)e^{-t/\tau}(\cos Wt+i\sin Wt)\right]
=e^{-t/\tau}(\cos Wt-x\sin Wt),
\end{equation*}
where the minus sign comes from $i^2$. The ratio of the running integral to its final value is therefore
\begin{equation}
R(t)=1-e^{-t/\tau}\left(\cos Wt-x\sin Wt\right).
\label{running}
\end{equation}
For $W>0$, $R$ has a maximum wherever $C$ passes from positive to negative, at $Wt=\pi/2+2\pi k$ with $k=0,1,2,\dots$. There the cosine is 0 and the sine is 1, so $R=1+xe^{-t/\tau}$. The first maximum is the highest. It lies at $t/\tau=\pi/(2x)$ and has the value
\begin{equation}
R_{\max}=1+x\,e^{-\pi/(2x)} .
\label{over}
\end{equation}
For large $x$ this is about $x$ itself: a calculation stopped there would be wrong by a large factor.

For a safe time, the Cauchy--Schwarz inequality gives $|\cos Wt-x\sin Wt|\le\sqrt{1+x^2}$. Hence $|R-1|\le\sqrt{1+x^2}\,e^{-t/\tau}$, and the error is at most 1 percent of the final value for all
\begin{equation}
t\ge\tau\ln\!\left(100\sqrt{1+x^2}\right).
\label{safe}
\end{equation}
This time is sufficient; an earlier one may also serve. The estimate concerns truncation alone. Statistical noise in a simulated correlation is a separate error.

\subsection*{(c) The most effective damping}

At fixed $C_0$ and $W>0$, the contribution is proportional to $A(\tau)=\tau/(1+W^2\tau^2)$. Its derivative is
\begin{equation}
\frac{dA}{d\tau}=\frac{(1+W^2\tau^2)-\tau(2W^2\tau)}{(1+W^2\tau^2)^2}
=\frac{1-W^2\tau^2}{(1+W^2\tau^2)^2}.
\end{equation}
It is positive for $W\tau<1$ and negative for $W\tau>1$, so the maximum is at $\tau=1/W$, where $A=1/(2W)$. For $W\tau>1$, faster damping \emph{raises} the contribution, until $W\tau=1$ is reached, because it spoils the cancellation between lobes. Without oscillation, faster damping lowers it.

\subsection*{(d) The phase matters}

The imaginary part of $1/z$ in (\ref{z}) gives $\int_0^\infty e^{-t/\tau}\sin(Wt)\,dt=\tau x/(1+x^2)$. Therefore
\begin{equation}
\int_0^\infty e^{-t/\tau}(\cos Wt+b\sin Wt)\,dt=\frac{\tau(1+bx)}{1+x^2}.
\label{sine}
\end{equation}
The simple factor of part (a) needs $b=0$. When $x$ is large, even a small $b$ matters, since it is multiplied by $x$.

Consider a damped oscillator with displacement $q$, started at $q(0)=0$ with unit velocity:
\begin{equation}
q=\frac{e^{-t/\tau}\sin Wt}{W},\qquad
\dot q=e^{-t/\tau}\left(\cos Wt-\frac{\sin Wt}{x}\right).
\end{equation}
In equilibrium $q(0)$ and $\dot q(0)$ are uncorrelated, and the later noise is independent of both. The normalized velocity correlation is then this same $\dot q(t)$. It has $b=-1/x$, and (\ref{sine}) gives zero. The reason is direct: the integral of $\dot q$ is $q(\infty)-q(0)=0$. A flux component proportional to the velocity of a bound vibration conducts no heat in the long run, although for large $x$ it oscillates visibly in $C(t)$. Fitting it with a pure cosine would produce a false contribution.

The opposite case, $b=+1/x$, makes the slope $-1/\tau+bW$ vanish at $t=0$. The area is $2\tau/(1+x^2)$. As $W\to0$ the correlation becomes $e^{-t/\tau}(1+t/\tau)$, with area $2\tau$. Relative to its own non-oscillating limit, this form is again reduced by $1/(1+x^2)$.

\subsection*{(e) Two phonon branches}

\paragraph{Origin of the cosine.}
Describe each mode by a classical complex amplitude $a_j$ with energy $w_j|a_j|^2$. Equipartition over its two quadratic variables gives $\langle|a_j|^2\rangle=k_BT/w_j$. As a model of the joint flux of one pair take
\begin{equation}
J=\frac{u\bar w}{V}\left(a_1^*a_2+a_1a_2^*\right),\qquad \bar w=\frac{w_1+w_2}{2}.
\end{equation}
The amplitudes are independent Gaussian variables with random phases, damped weakly and driven by noise that is independent of their past. An energy decay rate $G_j$ means an amplitude decay rate $G_j/2$, so
\begin{equation}
\langle a_j^*(t)a_j(0)\rangle=\frac{k_BT}{w_j}\,e^{iw_jt-G_jt/2},\qquad \langle a_j(t)a_j(0)\rangle=0 .
\end{equation}
The product $J(t)J(0)$ has four terms. Two of them contain averages of the second kind and vanish. The other two are complex conjugates:
\begin{align}
\langle J(t)J(0)\rangle
&=\frac{u^2\bar w^2}{V^2}\left[\langle a_1^*(t)a_1(0)\rangle\langle a_2(t)a_2^*(0)\rangle+\text{c.c.}\right]\nonumber\\
&=\frac{2u^2\bar w^2(k_BT)^2}{w_1w_2V^2}\,e^{-(G_1+G_2)t/2}\cos[(w_2-w_1)t].
\end{align}
This is (\ref{model}) with $W=w_2-w_1$ and $1/\tau=(G_1+G_2)/2$. Each pair has zero mean flux, so cross terms between $N$ independent pairs vanish, and their correlations add:
\begin{equation}
C_0=\frac{2Nu^2(k_BT)^2}{V^2}\,\frac{\bar w^2}{w_1w_2}.
\label{c0}
\end{equation}
In (\ref{result}), $V$ then enters only through the density $N/V$, so the box size does not affect $\kappa$.

\paragraph{Numbers.}
The gap is 0.0100 eV and the mean linewidth 0.0013 eV. Dividing by $\hbar$ gives $W=15.19$ rad/ps and $\tau=0.506$ ps, so
\begin{equation*}
x=\frac{0.0100}{0.0013}=7.69,\qquad \frac1{1+x^2}=\frac1{60.2}=0.0166 .
\end{equation*}
With $k_BT=0.02585$ eV and $V=39366$ angstrom$^3$, (\ref{c0}) gives
\begin{equation*}
C_0=\frac{2(1000)(10)^2(0.02585)^2}{(39366)^2}\,\frac{(0.035)^2}{(0.030)(0.040)}
=8.80\times10^{-8}\ \frac{\mathrm{eV}^2}{\mathrm{angstrom}^4\,\mathrm{ps}^2}.
\end{equation*}
The conductivity without oscillation is
\begin{equation*}
\kappa_0=\frac{(39366)(8.80\times10^{-8})(0.506)}{(8.617\times10^{-5})(300)^2}
=2.26\times10^{-4}\ \frac{\mathrm{eV}}{\mathrm{ps\ angstrom\ K}},
\end{equation*}
or 0.36 W/(m K). The oscillation reduces it to $\kappa=3.76\times10^{-6}$ eV/(ps angstrom K), or 0.0060 W/(m K).

The lobes show the cancellation. The positive parts of $C/C_0$ have area 0.1658 ps and the negative parts $-0.1574$ ps, leaving 0.0084 ps. By (\ref{over}), the running integral peaks at 7.3 times its final value after 0.103 ps. The safe time (\ref{safe}) is 3.4 ps. At this $W$ and $C_0$, the largest area is 0.033 ps, at $\tau=0.066$ ps. That would need a mean linewidth equal to the 0.0100 eV gap, a third of the lower branch energy, where the assumption of weak damping is doubtful.

\paragraph{Comparison with the real material.}
The conductivity of CeO$_2$ near room temperature is roughly 10 W/(m K). The result above is the share of one model pair, not an estimate of that total: the heat carried within each branch and all other pairs are left out. The velocity $u$ is an assumed value, and $\kappa$ scales as $u^2$. In a real crystal the gap varies with wavevector. Averaging the factor over a uniform spread of $\pm50$ percent, at fixed $C_0$ and $\tau$, gives
\begin{equation}
\int_{0.5}^{1.5}\frac{ds}{1+s^2x^2}=\frac{\arctan(1.5x)-\arctan(0.5x)}{x},
\end{equation}
which raises $\kappa$ by 31 percent. Close approaches of branches can matter more, depending on how many wavevectors have them: at a gap of 0.0013 eV, equal to the mean linewidth, the factor is 0.50 instead of 0.0166.

\paragraph{Other neglected effects.}
Quantum statistics change the flux variance. For quantum oscillators with $A=a_1^\dagger a_2$, $\beta=1/(k_BT)$ and mean occupations $n_j=1/(e^{\beta w_j}-1)$, the Green--Kubo formula uses the thermal average
\begin{align}
\frac1\beta\int_0^\beta\! d\lambda\,\langle e^{\lambda H}Ae^{-\lambda H}A^\dagger\rangle
&=n_1(n_2+1)\,\frac{1-e^{-\beta(w_2-w_1)}}{\beta(w_2-w_1)}\nonumber\\
&=k_BT\,\frac{n_1-n_2}{w_2-w_1}.
\end{align}
The first line uses $e^{\lambda H}Ae^{-\lambda H}=e^{\lambda(w_1-w_2)}A$. The second uses $n_j+1=n_je^{\beta w_j}$, which turns the subtracted term into $n_2(n_1+1)$. Replacing the classical value $(k_BT)^2/(w_1w_2)$ by this one lowers $\kappa$ by 14 percent.

Damping also has a finite memory $\theta$, which rounds the cusp of (\ref{model}) at $t=0$. Replacing $t/\tau$ in the exponent by $[t-\theta(1-e^{-t/\theta})]/\tau$, with $\theta=0.0094$ ps from a rough phonon bandwidth of 0.070 eV, changes $\kappa$ by $-0.15$ percent. The value is small because two changes nearly cancel. At times well beyond $\theta$ the correlation is larger by the factor $e^{\theta/\tau}$, which alone would add 1.9 percent; near $t=0$ it lies below that enlarged exponential, which removes about as much. Doubling $\theta$ would change $\kappa$ by $-3.9$ percent, and another form of memory with the same $\theta$ can change both the size and the sign of the correction, so the small value is not a general bound. Flux terms of the form $a_1a_2+\text{c.c.}$ oscillate at $w_1+w_2$; if they had the same amplitude, they would add 2.1 percent. In a flux of the form $q_1p_2-p_1q_2$, built from the displacements $q_j$ and momenta $p_j$ of the two modes, their amplitude is smaller by $(w_2-w_1)/(w_1+w_2)=1/7$, and they add only 0.04 percent. The pure cosine itself depends on the model of flux and damping. For that same flux, with friction acting on the momenta, the correlation acquires a sine term with $b\simeq-0.005$, which by (\ref{sine}) lowers $\kappa$ by about 4 percent. This shift does not vanish at weaker damping, because $b$ is proportional to the damping and $x$ is inversely proportional to it.

The result is more sensitive to phase. Replacing $\cos(Wt)$ by $\cos(Wt+\phi)$ multiplies the area by $\cos\phi-x\sin\phi$, from (\ref{sine}). For $\phi=0.05$ rad this lowers $\kappa$ by 39 percent. A strongly oscillating correlation must therefore be known accurately in phase before its small net area can be trusted. The input values and the main results are listed in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
INPUTS (rough CeO2-like values)
temperature = 300 K
branch energies = 0.030, 0.040 eV
linewidths = 0.0010, 0.0016 eV
cubic lattice constant = 5.4 angstrom
inter-branch velocity u = 10.0 angstrom/ps
pairs in box = 1000
hbar = 6.58212e-04 eV ps
kB = 8.61733e-05 eV/K
INTERMEDIATE VALUES
kB T = 0.02585 eV
primitive cell volume = 39.366 angstrom^3
box volume V = 39366.0 angstrom^3
branch gap = 0.0100 eV
mean linewidth = 0.0013 eV
W = 15.193 rad/ps
tau = 0.5063 ps
x = W tau = 7.6923
C0 = 8.8050e-08 eV^2/(angstrom^4 ps^2)
RESULTS
reduction factor = 0.01662
inverse factor 1+x^2 = 60.17
kappa0, W=0 = 2.2629e-04 eV/(ps angstrom K)
kappa0, W=0 = 0.3626 W/(m K)
kappa = 3.7607e-06 eV/(ps angstrom K)
kappa = 0.00603 W/(m K)
kappa by numerical integral = 0.00603 W/(m K)
positive lobes of C/C0 = 0.16581 ps
negative lobes of C/C0 = -0.15739 ps
net area of C/C0 = 0.00841 ps
running integral, maximum/final = 7.272
time of that maximum = 0.1034 ps
time for 1 percent accuracy = 3.369 ps
tau of largest area at this W = 0.0658 ps
largest area of C/C0 at this W = 0.03291 ps
factor at gap 0.0000 eV = 1.0000
factor at gap 0.0013 eV = 0.5000
factor at gap 0.0030 eV = 0.1581
simulation, largest error/C0 = 0.84 percent
NEGLECTED EFFECTS ON KAPPA
gap spread +-50 percent: +31.4 percent
quantum statistics: -13.7 percent
bandwidth for damping memory = 0.070 eV
damping memory time = 0.00940 ps
damping memory: -0.15 percent
sum-frequency flux: +2.07 percent
phase error 0.05 rad: -38.6 percent
\end{verbatim}
